# The ADAPT-VQE selection gradient, derived and run on LiH: test program

The molecular numbers use the small basis STO-3G, so they illustrate the point and are not converged values.

```python
"""
Result under test: for |psi(t)> = exp(t A)|psi>, A anti-Hermitian,
    dE/dt at t=0 = <psi|[H,A]|psi>,
the quantity by which ADAPT-VQE selects its next operator.
H   : electronic Hamiltonian of LiH (STO-3G) in the Sz=0 determinants
A   : normalised pool operator N (T - T^+), T = E_ai or E_ai E_bj
E_pq: spin-summed generator, sum over spin of a^+_p a_q
phi0: Hartree-Fock determinant;  FCI: exact diagonalisation in this basis
Energies are in hartree (Eh) internally, printed in Eh, mEh or kJ/mol.
"""
from itertools import combinations
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.optimize import minimize
from pyscf import gto, scf, ao2mo, fci, symm

# ---------- molecule and integrals ----------
bond = 1.6
mol = gto.M(atom=[["Li", (0, 0, 0)], ["H", (0, 0, bond)]], unit="Angstrom",
            basis="sto-3g", symmetry="C2v", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol, mf.conv_tol_grad = 1e-12, 1e-8
mf.kernel()
assert mf.converged
orbsym = [int(x) for x in symm.label_orb_symm(
    mol, mol.irrep_id, mol.symm_orb, mf.mo_coeff)]
C_mo = np.asarray(mf.mo_coeff)
norb, nocc = C_mo.shape[1], mol.nelectron // 2
h1 = C_mo.T @ mf.get_hcore() @ C_mo
eri = ao2mo.restore(1, ao2mo.kernel(mol, C_mo), norb)
enuc = mol.energy_nuc()

# ---------- operators in the determinant basis ----------
strings = list(combinations(range(norb), nocc))
position = {s: k for k, s in enumerate(strings)}
ns = len(strings)
one_spin = np.zeros((norb, norb, ns, ns))
for col, s in enumerate(strings):
    for q in s:
        rest = [x for x in s if x != q]
        for p in range(norb):
            if p not in rest:
                new = tuple(sorted(rest + [p]))
                sign = (-1) ** (s.index(q) + new.index(p))
                one_spin[p, q, position[new], col] = sign
unit = np.eye(ns)
dim = ns * ns
E = np.array([[np.kron(one_spin[p, q], unit) + np.kron(unit, one_spin[p, q])
               for q in range(norb)] for p in range(norb)])
# E_pq E_rs - delta_qr E_ps is the normal-ordered two-electron operator
h_eff = h1 - 0.5 * np.einsum("pqqs->ps", eri)
H = enuc * np.eye(dim) + np.einsum("pq,pqij->ij", h_eff, E)
for p in range(norb):
    for q in range(norb):
        H += 0.5 * E[p, q] @ np.einsum("rs,rsij->ij", eri[p, q], E)
assert np.allclose(H, H.T, atol=1e-10)
phi0 = np.zeros(dim)
phi0[0] = 1.0
e_hf = phi0 @ H @ phi0
e_fci = np.linalg.eigvalsh(H)[0]
e_pyscf = fci.direct_spin1.kernel(h1, eri, norb, (nocc, nocc))[0] + enuc
assert abs(e_hf - mf.e_tot) < 1e-8
assert abs(e_fci - e_pyscf) < 1e-8

# total spin squared at Sz=0, from S_- S_+
S2 = nocc * np.eye(dim)
for p in range(norb):
    for q in range(norb):
        S2 -= np.kron(one_spin[q, p], one_spin[p, q])
string_irrep = [int(np.bitwise_xor.reduce([orbsym[x] for x in s]))
                for s in strings]
det_irrep = np.array([a ^ b for a in string_irrep for b in string_irrep])
symmetric = np.flatnonzero(det_irrep == 0)
spin_values = np.linalg.eigvalsh(S2[np.ix_(symmetric, symmetric)])
n_singlet_a1 = int(np.sum(np.abs(spin_values) < 1e-8))
assert np.linalg.norm(S2 @ phi0) < 1e-12

# ---------- operator pool ----------
singles = [(a, i) for i in range(nocc) for a in range(nocc, norb)]
excitations = [(x,) for x in singles]
excitations += [(x, y) for k, x in enumerate(singles) for y in singles[k:]]
pool, pool_irrep, names = [], [], []
for exc in excitations:
    T, irrep, name = np.eye(dim), 0, ""
    for a, i in exc:
        T = T @ E[a, i]
        irrep ^= orbsym[a] ^ orbsym[i]
        name += f"E({a+1},{i+1})"
    A = T - T.T
    A /= np.linalg.norm(A @ phi0)
    assert np.abs(A @ S2 - S2 @ A).max() < 1e-10
    pool.append(A)
    pool_irrep.append(irrep)
    names.append(name)
pool = np.array(pool)
pool_irrep = np.array(pool_irrep)
active = [int(k) for k in np.flatnonzero(pool_irrep == 0)]


def commutator(X, Y):
    return X @ Y - Y @ X


def selection_gradients(psi):
    return 2 * (pool @ psi) @ (H @ psi)


# ---------- gradient and curvature against finite differences ----------
rng = np.random.default_rng(7)
trial = rng.normal(size=dim) + 1j * rng.normal(size=dim)
trial /= np.linalg.norm(trial)


def mean_energy(v):
    return np.vdot(v, H @ v).real


step = 2e-4
worst_gradient = worst_curvature = 0.0
for A in pool:
    comm = commutator(H, A)
    U = expm(step * A)
    up, down = mean_energy(U @ trial), mean_energy(U.T @ trial)
    slope = (up - down) / (2 * step)
    bend = (up + down - 2 * mean_energy(trial)) / step**2
    g_formula = np.vdot(trial, comm @ trial)
    h_formula = np.vdot(trial, commutator(comm, A) @ trial).real
    assert abs(g_formula.imag) < 1e-10
    worst_gradient = max(worst_gradient, abs(slope - g_formula.real))
    worst_curvature = max(worst_curvature, abs(bend - h_formula))
assert worst_gradient < 5e-6      # truncation error of order step^2
assert worst_curvature < 5e-5     # truncation plus rounding / step^2

# ---------- ansatz, energy and its full gradient ----------
spectral = {}


def rotate(k, angle, v):
    """exp(angle * pool[k]) applied to the real vector or columns v."""
    if k not in spectral:
        w, W = np.linalg.eigh(1j * pool[k])
        spectral[k] = (w, W, W.conj().T.copy())
    w, W, Wh = spectral[k]
    phase = np.exp(-1j * angle * w)
    if v.ndim == 2:
        phase = phase[:, None]
    return (W @ (phase * (Wh @ v))).real


def prepare(angles, ops):
    v = phi0
    for k, t in zip(ops, angles):
        v = rotate(k, t, v)
    return v


def energy_gradient(angles, ops):
    v = prepare(angles, ops)
    pair = np.column_stack([v, H @ v])
    energy = pair[:, 0] @ pair[:, 1]
    grad = np.zeros(len(ops))
    for n in range(len(ops) - 1, -1, -1):
        grad[n] = 2 * pair[:, 1] @ (pool[ops[n]] @ pair[:, 0])
        pair = rotate(ops[n], -angles[n], pair)
    return energy, grad


def optimise(ops, start):
    res = minimize(energy_gradient, start, args=(ops,), jac=True,
                   method="BFGS", options={"gtol": 1e-6, "maxiter": 200})
    return res.fun, res.x


k_test = active[-1]
assert np.allclose(rotate(k_test, 0.3, trial.real),
                   expm(0.3 * pool[k_test]) @ trial.real, atol=1e-10)

# ---------- Hartree-Fock start: singles and pair excitations ----------
g_hf = selection_gradients(phi0)
max_single = np.abs(g_hf[:len(singles)]).max()
assert max_single < 1e-6
hf_spread = np.sqrt(np.sum((H @ phi0 - e_hf * phi0) ** 2))
assert hf_spread > 1e-2           # phi0 is not an eigenstate
pairs = [k for k, x in enumerate(excitations) if len(x) == 2 and x[0] == x[1]]
for k in pairs:
    a, i = excitations[k][0]
    assert abs(g_hf[k] - 2 * eri[a, i, a, i]) < 1e-9
k_pair = max(pairs, key=lambda k: abs(g_hf[k]))
a, i = excitations[k_pair][0]
K_pair = eri[a, i, a, i]
doubly = pool[k_pair] @ phi0
gap_pair = doubly @ H @ doubly - e_hf
drop_pair = (np.sqrt(gap_pair**2 + 4 * K_pair**2) - gap_pair) / 2
e_pair, angle_pair = optimise([k_pair], [0.0])
assert abs((e_hf - e_pair) - drop_pair) < 1e-9

# one-parameter drops of all totally symmetric operators
line_drop = {k: e_hf - optimise([k], [0.0])[0] for k in active}
k_best_drop = max(line_drop, key=line_drop.get)

# ---------- ADAPT-VQE ----------
threshold, max_ops, tie = 1e-4, 20, 3e-6
ops, angles, energy = [], np.array([]), e_hf
history, saved = [], {}
while True:
    psi = prepare(angles, ops)
    g = selection_gradients(psi)
    assert np.abs(g[pool_irrep != 0]).max() < 1e-8
    if ops:
        assert abs(g[ops[-1]]) < 1e-5
    largest = np.abs(g).max()
    if largest < threshold or len(ops) == max_ops:
        break
    chosen = int(np.flatnonzero(np.abs(g) > largest - tie)[0])
    assert not ops or chosen != ops[-1]
    double_comm = commutator(commutator(H, pool[chosen]), pool[chosen])
    L = np.abs(np.linalg.eigvalsh(double_comm)).max()
    guaranteed = g[chosen] ** 2 / (2 * L)
    if not ops:
        curvature = psi @ double_comm @ psi
        first = (chosen, g[chosen], L, guaranteed, curvature)
    ops = ops + [chosen]
    new_energy, angles = optimise(ops, np.append(angles, 0.0))
    assert energy - new_energy > guaranteed - 1e-9
    assert new_energy > e_fci - 1e-9
    energy = new_energy
    history.append((names[chosen], abs(g[chosen]), energy - e_fci))
    saved[len(ops)] = (list(ops), angles.copy())
assert abs(psi @ S2 @ psi) < 1e-9

# full gradient against central differences, away from the optimum
shifted = angles + 0.05
analytic = energy_gradient(shifted, ops)[1]
for n in range(len(ops)):
    d = np.zeros(len(ops))
    d[n] = 1e-4
    numeric = (mean_energy(prepare(shifted + d, ops))
               - mean_energy(prepare(shifted - d, ops))) / 2e-4
    assert abs(numeric - analytic[n]) < 1e-6

# where the new factor is inserted matters
ops3, ang3 = saved[3]
psi3 = prepare(ang3, ops3)
position_gap = 0.0
for k in active:
    expected = psi3 @ commutator(H, pool[k]) @ psi3
    acts_last = energy_gradient(np.append(ang3, 0.0), ops3 + [k])[1][-1]
    acts_first = energy_gradient(np.append(0.0, ang3), [k] + ops3)[1][0]
    assert abs(acts_last - expected) < 1e-9
    position_gap = max(position_gap, abs(acts_first - expected))
assert position_gap > 1e-5

# ---------- comparison with random operator sets ----------
hartree = constants.physical_constants["Hartree energy"][0]
to_kj = hartree * constants.N_A / 1000
chem = constants.calorie / to_kj   # 1 kcal/mol in hartree
errors = np.array([x[2] for x in history])
assert errors[-1] < chem
n_chem = int(np.flatnonzero(errors < chem)[0]) + 1
random_errors = []
for _ in range(10):
    draw = [int(k) for k in rng.choice(active, n_chem, replace=False)]
    random_errors.append(optimise(draw, np.zeros(n_chem))[0] - e_fci)
assert np.mean(random_errors) > errors[n_chem - 1]

# ---------- ideal measurement of the first selection gradient ----------
k1, g1, L1, sure1, curv1 = first
comm1 = commutator(H, pool[k1])
variance = np.sum((comm1 @ phi0) ** 2) - g1**2
values, vectors = np.linalg.eigh(comm1)
prob = (vectors.T @ phi0) ** 2
shots = 40000
sample = rng.choice(values, size=shots, p=prob / prob.sum())
assert abs(sample.mean() - g1) < 5 * np.sqrt(variance / shots)
assert abs(sample.var() / variance - 1) < 0.1
target = 1e-3

# ---------- output ----------
m = 1000
print(f"Bond length: {bond:.1f} angstrom")
print(f"Orbitals: {norb}, electrons: {mol.nelectron}, determinants: {dim}")
print("Orbital irreps:", *[symm.irrep_id2name("C2v", x) for x in orbsym])
print(f"Singlet A1 states: {n_singlet_a1}")
print(f"Pool size: {len(pool)}, totally symmetric: {len(active)}")
print(f"Hartree-Fock energy: {e_hf:.6f} Eh")
print(f"FCI energy: {e_fci:.6f} Eh")
print(f"Hartree-Fock error: {m*(e_hf-e_fci):.4f} mEh")
print(f"Energy spread of HF state: {m*hf_spread:.2f} mEh")
print(f"Largest singles gradient at HF: {m*max_single:.1e} mEh")
print(f"Gradient formula, worst deviation: {worst_gradient:.1e} Eh")
print(f"Curvature formula, worst deviation: {worst_curvature:.1e} Eh")
print(f"Strongest pair excitation: {names[k_pair]}")
print(f"  K: {m*K_pair:.3f} mEh, gradient 2K: {m*g_hf[k_pair]:.3f} mEh")
print(f"  Delta: {gap_pair:.5f} Eh, angle: {angle_pair[0]:.5f} rad")
print(f"  energy drop: {m*drop_pair:.4f} mEh")
print(f"First selected operator: {names[k1]}")
print(f"  gradient: {m*g1:.3f} mEh, curvature: {curv1:.4f} Eh")
print(f"  norm L: {L1:.3f} Eh, guaranteed drop: {m*sure1:.4f} mEh")
print(f"  quadratic estimate of drop: {m*g1**2/(2*curv1):.4f} mEh")
print(f"  actual drop: {m*line_drop[k1]:.4f} mEh")
print(f"Largest one-parameter drop: {names[k_best_drop]}, "
      f"{m*line_drop[k_best_drop]:.4f} mEh")
print(f"Single-shot deviation of [H,A]: {m*np.sqrt(variance):.2f} mEh")
print(f"Shots for standard error {m*target:.0f} mEh: "
      f"{int(np.ceil(variance/target**2))}")
print("n | operator | |gradient| (mEh) | error after (mEh)")
for n, (name, grad, err) in enumerate(history, 1):
    print(f"{n:2d} | {name} | {m*grad:.3f} | {m*err:.5f}")
print(f"Stopping threshold: {m*threshold:.2f} mEh")
print(f"Largest gradient at end: {m*largest:.4f} mEh")
print(f"1 kcal/mol: {m*chem:.4f} mEh")
print(f"Parameters to pass 1 kcal/mol: {n_chem}")
print(f"Error there: {errors[n_chem-1]*to_kj:.3f} kJ/mol")
print(f"Random sets of {n_chem}: mean error {m*np.mean(random_errors):.3f} mEh")
print(f"Random sets of {n_chem}: best error {m*min(random_errors):.3f} mEh")
print(f"Final error: {errors[-1]*to_kj:.5f} kJ/mol")
print(f"Acting first, not last: gradient off by {m*position_gap:.3f} mEh")
print("every check passed")
```

Printed output:

```
Bond length: 1.6 angstrom
Orbitals: 6, electrons: 4, determinants: 225
Orbital irreps: A1 A1 A1 B1 B2 A1
Singlet A1 states: 41
Pool size: 44, totally symmetric: 20
Hartree-Fock energy: -7.861865 Eh
FCI energy: -7.882324 Eh
Hartree-Fock error: 20.4596 mEh
Energy spread of HF state: 141.42 mEh
Largest singles gradient at HF: 1.4e-06 mEh
Gradient formula, worst deviation: 6.0e-09 Eh
Curvature formula, worst deviation: 5.1e-08 Eh
Strongest pair excitation: E(6,2)E(6,2)
  K: 123.926 mEh, gradient 2K: 247.853 mEh
  Delta: 1.03953 Eh, angle: -0.11703 rad
  energy drop: 14.5695 mEh
First selected operator: E(6,2)E(6,2)
  gradient: 247.853 mEh, curvature: 2.0791 Eh
  norm L: 2.255 Eh, guaranteed drop: 13.6196 mEh
  quadratic estimate of drop: 14.7737 mEh
  actual drop: 14.5695 mEh
Largest one-parameter drop: E(6,2)E(6,2), 14.5695 mEh
Single-shot deviation of [H,A]: 1042.18 mEh
Shots for standard error 1 mEh: 1086136
n | operator | |gradient| (mEh) | error after (mEh)
 1 | E(6,2)E(6,2) | 247.853 | 5.89007
 2 | E(3,2)E(6,2) | 104.421 | 2.21139
 3 | E(3,1)E(3,1) | 43.058 | 2.12377
 4 | E(3,2)E(3,2) | 39.690 | 1.52824
 5 | E(4,2)E(4,2) | 35.975 | 1.04255
 6 | E(5,2)E(5,2) | 35.283 | 0.57539
 7 | E(4,1)E(4,2) | 19.093 | 0.53617
 8 | E(4,1)E(4,1) | 19.777 | 0.51813
 9 | E(5,1)E(5,2) | 18.950 | 0.47949
10 | E(5,1)E(5,1) | 19.699 | 0.46159
11 | E(3,2) | 15.568 | 0.07156
12 | E(6,1)E(6,1) | 13.429 | 0.06446
13 | E(6,2) | 11.211 | 0.02210
14 | E(6,1)E(3,2) | 8.654 | 0.01458
15 | E(6,1) | 4.152 | 0.01287
16 | E(3,1)E(6,1) | 2.932 | 0.01249
17 | E(3,1)E(6,2) | 2.789 | 0.01150
18 | E(6,1)E(6,2) | 2.336 | 0.01104
19 | E(3,1) | 1.298 | 0.01084
20 | E(3,1)E(3,2) | 1.287 | 0.01065
Stopping threshold: 0.10 mEh
Largest gradient at end: 0.0149 mEh
1 kcal/mol: 1.5936 mEh
Parameters to pass 1 kcal/mol: 4
Error there: 4.012 kJ/mol
Random sets of 4: mean error 19.155 mEh
Random sets of 4: best error 15.786 mEh
Final error: 0.02797 kJ/mol
Acting first, not last: gradient off by 0.387 mEh
every check passed
```
